# Slab-truncated Coulomb kernel for first-order response and ionic force constants: test program

```python
# Slab-truncated Coulomb kernel in first-order (DFPT) terms; Rydberg units, e2 = 2.
# Interaction e2*theta(l-|z|)/r, k = q+G, kp = in-plane norm, kz = normal component:
#   v(k) = 4 pi e2/k^2 {1 - exp(-kp l)[cos(kz l) - (kz/kp) sin(kz l)]}
# (sine term absent for l = c/2, qz = 0).  Claim: Hartree, local-pseudopotential and
# Ewald responses of the periodic cell (height c, area S) equal those of the isolated
# slab, within its thickness t, if t <= min(l, c-l), up to Gaussian tails of the ionic
# terms that fall as exp[-eta (min(l, c-l)-d)^2] for a height difference d.
# eta: Gaussian splitting parameter, Z, tau: ion charges and positions,
# C(q): ion-ion force constants for displacements u exp(i q.R).
import numpy as np
from scipy.special import erf, erfc, j0
from scipy.integrate import quad
from scipy.constants import physical_constants as pc

pi, e2 = np.pi, 2.0
a, t, c0, rc, Acore = 6.0, 8.0, 20.0, 1.2, 3.0
Z = np.array([2.0, 4.0])
a1, a2 = np.array([a, 0, 0.0]), np.array([a/2, a*np.sqrt(3)/2, 0.0])
b1 = 2*pi/a*np.array([1, -1/np.sqrt(3), 0.0])
b2 = 2*pi/a*np.array([0, 2/np.sqrt(3), 0.0])
S = a*a*np.sqrt(3)/2
tau = np.array([[0, 0, 0.75], (a1+a2)/3 + np.array([0, 0, -0.75])])
q = np.array([0.25, 0.15, 0.0]); qn = np.linalg.norm(q)
xg, wg = np.polynomial.legendre.leggauss(12)

def gl(lo, hi, npan):
    ed = np.linspace(lo, hi, npan+1); h = np.diff(ed)[:, None]/2
    return (ed[:-1, None]+h*(1+xg)).ravel(), (h*wg).ravel()

def kernel(kp, kz, l, mode="general"):
    kp, kz = np.broadcast_arrays(np.asarray(kp, float), np.asarray(kz, float))
    k2 = kp**2+kz**2; zero = k2 < 1e-20; flat = kp < 1e-10
    pref = 4*pi*e2/np.where(zero, 1, k2)
    if mode == "bare":
        return np.where(zero, 0.0, pref)
    v = 1-np.exp(-kp*l)*np.cos(kz*l)
    if mode == "general":
        v = v+np.where(flat, -kz*l, np.exp(-kp*l)*kz/np.where(flat, 1, kp))*np.sin(kz*l)
    return np.where(zero, -2*pi*e2*l*l, pref*v)

# ---- kernel from its definition
rho, wr = gl(0, 180, 360)
for z in (0.5, 2.0, 5.0):
    num = np.sum(wr*rho*j0(0.7*rho)/np.sqrt(rho**2+z*z)*erfc((rho-90)/15)/2)
    assert abs(num-np.exp(-0.7*z)/0.7) < 1e-9
for kp, kz, l in ((0.3, 0.9, 7.3), (1.1, 0.0, 4.0), (0.0, 0.8, 6.1), (0.0, 0.0, 5.0)):
    s, w = gl(0, l, 40)
    prof = 2*pi*e2*np.exp(-kp*s)/kp if kp > 0 else -2*pi*e2*s
    assert abs(2*np.sum(w*prof*np.cos(kz*s))-kernel(kp, kz, l)) < 1e-9
assert abs(kernel(1e-5, 0, c0/2)*1e-5/(2*pi*e2*c0)-1) < 1e-4
print(f"a = {a} bohr, S = {S:.5f} bohr^2, c = {c0} bohr, Omega = {S*c0:.4f} bohr^3, t = {t} bohr")
print(f"Z = {Z[0]}, {Z[1]} at z = +-{tau[0,2]} bohr; q = ({q[0]}, {q[1]}, 0), |q| = {qn:.6f} 1/bohr")
print(f"exp(-|q| c/2) = {np.exp(-qn*c0/2):.6f}")
for n in (0, 1, 2):
    g = 2*pi*n/c0
    print(f"n={n}: Gz = {g:.5f} 1/bohr, v_cut = {float(kernel(qn,g,c0/2)):.4f}, "
          f"v_bare = {float(kernel(qn,g,0,'bare')):.4f} Ry bohr^3")
print(f"v_cut(k=0) = {float(kernel(0,0,c0/2)):.4f} Ry bohr^3")

# ---- Hartree response of dn = f(z) exp(i kp x), f of compact support |z| < t/2
f = lambda z: 0.01*np.cos(pi*z/t)**2*(1+z/t)
zs, ws = gl(-t/2, t/2, 200)
def hartree_pw(z, kp, c, l, mode="general", qz=0.0):
    kz = qz+2*pi*np.arange(-400, 401)/c
    fk = np.exp(-1j*np.outer(kz, zs))@(ws*f(zs))/c
    return np.exp(1j*np.outer(np.atleast_1d(z), kz))@(kernel(kp, kz, l, mode)*fk)
def hartree_iso(z, kp):
    m = min(max(z, -t/2), t/2); tot = 0.0
    for lo, hi in ((-t/2, m), (m, t/2)):
        s, w = gl(lo, hi, 20); d = abs(z-s)
        tot += np.sum(w*f(s)*(np.exp(-kp*d)/kp if kp > 0 else -d))
    return 2*pi*e2*tot
zp = np.array([-4.0, -1.3, 0.0, 2.2, 4.0])
ref = np.array([hartree_iso(z, qn) for z in zp])
err = lambda *arg, **kw: np.max(abs(hartree_pw(zp, qn, *arg, **kw)-ref))
print(f"isolated dV_H at z = -4, 0, 4 bohr: {ref[0]:.6f} {ref[2]:.6f} {ref[4]:.6f} Ry")
for r in (2.0, 2.5):
    e = err(r*t, r*t/2, "simple"); assert e < 1e-8
    print(f"c/t = {r}: max Hartree error in slab = {e:.1e} Ry")
for r in (1.8, 1.5):
    c = r*t; s, w = gl(-t/2, t/2-c/2, 10); d = t/2-s
    pred = 2*pi*e2/qn*np.sum(w*f(s)*(np.exp(-qn*(c-d))-np.exp(-qn*d)))
    got = (hartree_pw(t/2, qn, c, c/2, "simple")[0]-ref[4]).real
    assert abs(got-pred) < 1e-8 and got > 1e-5
    print(f"c/t = {r}: edge error = {got:.4e} Ry, predicted {pred:.4e} Ry")
img = sum(hartree_iso(t/2+n*c0, qn) for n in range(-12, 13) if n)
got = (hartree_pw(t/2, qn, c0, 0, "bare")[0]-ref[4]).real
assert abs(got-img) < 1e-8
print(f"bare kernel, c = {c0}: edge error = {got:.6f} Ry, image sum {img:.6f} Ry")
assert err(2.5*t, 1.5*t) < 1e-8 and err(2.5*t, t) < 1e-8      # t = c-l and t = l
assert err(2*t, 1.3*t) > 1e-4 and err(2*t, 0.7*t) > 1e-4      # image seen, pair lost
es, eq = err(2.5*t, 1.5*t, "simple"), err(c0, c0/2, "simple", qz=0.1)
assert es > 1e-3 and eq > 1e-3 and err(c0, c0/2, qz=0.1) < 1e-8
print(f"short form misused: l = 0.6c error {es:.4f} Ry; qz = 0.1 1/bohr error {eq:.4f} Ry")
vo = hartree_pw([t, 1.5*t], qn, 3*t, 1.5*t)
assert abs(vo[0]-hartree_iso(t, qn)) < 1e-8 and abs(vo[1]-hartree_iso(1.5*t, qn)) > 1e-3
print(f"c = 3t, z = c/2: cell {vo[1].real:.6f} Ry, isolated {hartree_iso(1.5*t,qn):.6f} Ry")
r0 = np.array([hartree_iso(z, 0.0) for z in zp])
assert np.max(abs(hartree_pw(zp, 0.0, 2*t, t, "simple")-r0)) < 1e-8
print(f"kp = 0 potential at z = -4, 4 bohr: {r0[0]:.6f} {r0[4]:.6f} Ry")

# ---- lattices and smooth window for direct sums over the isolated slab
m1, m2 = (x.ravel() for x in np.meshgrid(np.arange(-90, 91), np.arange(-90, 91)))
R = np.outer(m1, a1)+np.outer(m2, a2); R = R[np.linalg.norm(R, axis=1) < 430]
window = lambda p: erfc((p-210.0)/35.0)/2
def kvec(qv, c, kmax):
    n, nz = int(kmax/1.0)+2, int(kmax*c/(2*pi))+1
    i, j, m = (x.ravel() for x in np.meshgrid(np.arange(-n, n+1), np.arange(-n, n+1),
                                               np.arange(-nz, nz+1)))
    k = qv+np.outer(i, b1)+np.outer(j, b2)+np.outer(2*pi*m/c, [0, 0, 1.0])
    return k[np.sum(k*k, axis=1) <= kmax**2]

# ---- local pseudopotential response of the second ion
vloc = lambda r: -Z[1]*e2*erf(r/rc)/r+Acore*np.exp(-(r/rc)**2)
pts = np.array([[0.7, 0.3, 0.5], [2.0, -1.0, 4.0], [1.0, 1.0, -4.0]])
eta_p = 1.0
def dvloc_direct(r):
    x = r-tau[1]-R; wt = window(np.hypot(x[:, 0], x[:, 1]))*np.exp(1j*R@q); h = 2e-3
    V = lambda u: vloc(np.linalg.norm(x-u, axis=1))
    return np.array([np.sum(wt*(8*(V(h*u)-V(-h*u))-(V(2*h*u)-V(-2*h*u))))/(12*h)
                     for u in np.eye(3)])
def dvloc_pw(c, mode="simple"):
    k = kvec(q, c, 10.6); kn = np.linalg.norm(k, axis=1); r, w = gl(0, 12, 30)
    vsr = np.sinc(np.outer(kn, r)/pi)@(4*pi*w*r*r*(vloc(r)+Z[1]*e2*erf(np.sqrt(eta_p)*r)/r))
    vk = vsr-Z[1]*kernel(np.hypot(k[:, 0], k[:, 1]), k[:, 2], c/2, mode)*np.exp(-kn**2/(4*eta_p))
    return (np.exp(1j*(pts-tau[1])@k.T)*vk)@(-1j*k)/(S*c)
dref = np.array([dvloc_direct(r) for r in pts]); d20 = dvloc_pw(c0)
assert np.max(abs(d20-dref)) < 1e-8
print(f"r_c = {rc} bohr, A = {Acore} Ry, eta = {eta_p} 1/bohr^2, point (2,-1,4) bohr")
print(f"dV_loc/du_x = {d20[1,0]:.6f}, dV_loc/du_z = {d20[1,2]:.6f} Ry/bohr")
print(f"c = 20: max error of dV_loc = {np.max(abs(d20-dref)):.1e} Ry/bohr")
dmax = pts[1, 2]-tau[1, 2]
e16, e12 = (abs(dvloc_pw(c)[1, 2]-dref[1, 2]) for c in (16.0, 12.0))
leak = Z[1]/S*2*pi*e2*np.exp(-qn**2/(4*eta_p)-8*qn)*erfc(np.sqrt(eta_p)*(8-dmax))
assert 0.85 < e16/leak < 1.15 and e12 > 1e-3   # estimate keeps one in-plane wave only
eb = abs(dvloc_pw(c0, "bare")[1, 2]-dref[1, 2]); assert eb > 1e-3
print(f"d = {dmax} bohr; c = 16: z error {e16:.3e}, leading estimate {leak:.3e} Ry/bohr")
print(f"c = 12: z error {e12:.4e}; bare kernel, c = 20: {eb:.4e} Ry/bohr")

# ---- Ewald force constants
def hess_sum(x, wt, d1_over_r, d2):
    u = x/np.linalg.norm(x, axis=1)[:, None]
    return np.einsum("n,na,nb->ab", wt*(d2-d1_over_r), u, u)+np.eye(3)*np.sum(wt*d1_over_r)
def T_direct(qv, i, j):
    x = tau[i]-tau[j]-R; r = np.linalg.norm(x, axis=1); ok = r > 1e-8
    x, r = x[ok], r[ok]
    T = hess_sum(x, window(np.hypot(x[:, 0], x[:, 1]))*np.exp(1j*R[ok]@qv), -1/r**3, 2/r**3)
    if not qv.any():       # far part replaced by its area integral
        z = tau[i, 2]-tau[j, 2]; hz = lambda p: p*(2*z*z-p*p)/(p*p+z*z)**2.5
        p, w = gl(20, 420, 80)
        tail = np.sum(w*hz(p)*(1-window(p)))+quad(hz, 420, np.inf, epsabs=1e-14)[0]
        T = T+2*pi/S*tail*np.diag([-0.5, -0.5, 1.0])
    return e2*T
def T_ewald(qv, i, j, eta, mode="simple", c=c0):
    x0 = tau[i]-tau[j]; k = kvec(qv, c, np.sqrt(128*eta))
    wk = kernel(np.hypot(k[:, 0], k[:, 1]), k[:, 2], c/2, mode)*np.exp(-np.sum(k*k, 1)/(4*eta))
    T = -np.einsum("n,na,nb->ab", wk*np.exp(1j*k@x0), k, k)/(S*c)
    x = x0-R; r = np.linalg.norm(x, axis=1); ok = (r > 1e-8) & (eta*r*r < 40)
    x, r = x[ok], r[ok]; al = np.sqrt(eta); B = 2*al/np.sqrt(pi)*np.exp(-eta*r*r)
    d1 = -erfc(al*r)/r**2-B/r; d2 = 2*erfc(al*r)/r**3+B*(2/r**2+2*eta)
    return T+e2*hess_sum(x, np.exp(1j*R[ok]@qv), d1/r, d2)
def Cmat(T, qv):
    C = np.zeros((2, 2, 3, 3), complex)
    for i in range(2):
        for j in range(2):
            C[i, j] -= Z[i]*Z[j]*T(qv, i, j)
            C[i, i] += Z[i]*Z[j]*T(np.zeros(3), i, j)
    return C
Cd = Cmat(T_direct, q)
for eta in (0.6, 0.4, 0.1, 0.05):
    Ce = Cmat(lambda v, i, j: T_ewald(v, i, j, eta), q); e = np.max(abs(Ce-Cd))
    print(f"eta = {eta} 1/bohr^2: exp[-eta(c/2-1.5)^2] = {np.exp(-eta*(c0/2-1.5)**2):.1e}, "
          f"max error of C = {e:.2e} Ry/bohr^2")
    if eta > 0.3:
        assert e < 1e-8
        continue
    x0 = tau[0]-tau[1]; s, w = gl(c0/2, 5*c0/2, 40)
    s, w = np.r_[s, -s], np.r_[w, w]; u = x0[2]-s
    g2 = np.sqrt(eta/pi)*np.exp(-eta*u*u)*(4*eta**2*u*u-2*eta)
    kk = kvec(q, c0, 3.0); kk = kk[abs(kk[:, 2]) < 1e-12]; pred = 0
    for k in kk:
        kp = np.linalg.norm(k)
        dK = 2*pi*e2/kp*(np.exp(-kp*abs(s-c0*np.round(s/c0)))-np.exp(-kp*abs(s)))
        pred -= Z[0]*Z[1]/S*np.exp(1j*k@x0-kp*kp/(4*eta))*np.sum(w*g2*dK)
    got = Ce[0, 1, 2, 2]-Cd[0, 1, 2, 2]
    assert abs(got-pred) < 1e-8 and abs(got) > 1e-6
    print(f"   |error of C_1z,2z| = {abs(got):.5e}, tail quadrature {abs(pred):.5e} Ry/bohr^2")
Ce = Cmat(lambda v, i, j: T_ewald(v, i, j, 0.5), q)
C3 = Cmat(lambda v, i, j: T_ewald(v, i, j, 0.5, "bare"), q)
assert np.max(abs(Ce-Cd)) < 1e-8 and np.max(abs(C3-Cd)) > 1e-2
for name, ix in (("1x,1x", (0, 0, 0, 0)), ("1z,1z", (0, 0, 2, 2)), ("1x,2x", (0, 1, 0, 0)),
                 ("1z,2z", (0, 1, 2, 2)), ("1x,2z", (0, 1, 0, 2))):
    print(f"C_{name}: cut {Ce[ix]:.6f}, direct {Cd[ix]:.6f}, bare {C3[ix]:.6f} Ry/bohr^2")
conv = pc["Rydberg constant times hc in eV"][0]/(pc["Bohr radius"][0]*1e10)**2
print(f"1 Ry/bohr^2 = {conv:.5f} eV/A^2; C_1z,1z = {Ce[0,0,2,2].real*conv:.5f} eV/A^2")

# ---- long-wave behaviour, q along x
off = lambda x, mode: -Z[0]*Z[1]*np.diag(T_ewald(np.array([x, 0, 0.0]), 0, 1, 0.5, mode)).real
sl = lambda x: (off(x, "simple")-off(0.0, "simple"))/x
slope = 2*sl(0.005)-sl(0.01); s0 = 2*pi*e2*Z[0]*Z[1]/S
assert np.max(abs(slope-s0*np.array([1, 0, -1]))) < 2e-3*s0   # remainder is O(q^2)
jump = (off(1e-3, "bare")-off(0.0, "bare"))[0]; j3 = 4*pi*e2*Z[0]*Z[1]/(S*c0)
assert abs(jump/j3-1) < 1e-3
print(f"|q| slopes of C_12 xx, yy, zz = {slope[0]:.4f} {slope[1]:.4f} {slope[2]:.4f} Ry/bohr")
print(f"2 pi e2 Z1 Z2/S = {s0:.5f} Ry/bohr")
print(f"bare jump of C_1x,2x = {jump:.5f}, 4 pi e2 Z1 Z2/Omega = {j3:.5f} Ry/bohr^2"
      f" = {j3*conv:.4f} eV/A^2")
print("ALL CHECKS PASSED")
```

Printed output:

```
a = 6.0 bohr, S = 31.17691 bohr^2, c = 20.0 bohr, Omega = 623.5383 bohr^3, t = 8.0 bohr
Z = 2.0, 4.0 at z = +-0.75 bohr; q = (0.25, 0.15, 0), |q| = 0.291548 1/bohr
exp(-|q| c/2) = 0.054178
n=0: Gz = 0.00000 1/bohr, v_cut = 279.6599, v_bare = 295.6793 Ry bohr^3
n=1: Gz = 0.31416 1/bohr, v_cut = 144.2295, v_bare = 136.8170 Ry bohr^3
n=2: Gz = 0.62832 1/bohr, v_cut = 49.5454, v_bare = 52.3834 Ry bohr^3
v_cut(k=0) = -1256.6371 Ry bohr^3
isolated dV_H at z = -4, 0, 4 bohr: 0.542676 1.252628 0.630554 Ry
c/t = 2.0: max Hartree error in slab = 2.2e-13 Ry
c/t = 2.5: max Hartree error in slab = 6.9e-13 Ry
c/t = 1.8: edge error = 8.9747e-05 Ry, predicted 8.9747e-05 Ry
c/t = 1.5: edge error = 5.4211e-03 Ry, predicted 5.4211e-03 Ry
bare kernel, c = 20.0: edge error = 0.018315 Ry, image sum 0.018315 Ry
short form misused: l = 0.6c error 0.0071 Ry; qz = 0.1 1/bohr error 0.0166 Ry
c = 3t, z = c/2: cell 0.075999 Ry, isolated 0.061204 Ry
kp = 0 potential at z = -4, 4 bohr: -2.142004 -1.879234 Ry
r_c = 1.2 bohr, A = 3.0 Ry, eta = 1.0 1/bohr^2, point (2,-1,4) bohr
dV_loc/du_x = 0.220764+0.278512j, dV_loc/du_z = -0.303884+0.231214j Ry/bohr
c = 20: max error of dV_loc = 5.4e-13 Ry/bohr
d = 4.75 bohr; c = 16: z error 6.567e-07, leading estimate 6.592e-07 Ry/bohr
c = 12: z error 2.0857e-02; bare kernel, c = 20: 1.7769e-02 Ry/bohr
eta = 0.6 1/bohr^2: exp[-eta(c/2-1.5)^2] = 1.5e-19, max error of C = 1.13e-13 Ry/bohr^2
eta = 0.4 1/bohr^2: exp[-eta(c/2-1.5)^2] = 2.8e-13, max error of C = 6.46e-13 Ry/bohr^2
eta = 0.1 1/bohr^2: exp[-eta(c/2-1.5)^2] = 7.3e-04, max error of C = 1.04e-03 Ry/bohr^2
   |error of C_1z,2z| = 3.77137e-05, tail quadrature 3.77137e-05 Ry/bohr^2
eta = 0.05 1/bohr^2: exp[-eta(c/2-1.5)^2] = 2.7e-02, max error of C = 4.41e-02 Ry/bohr^2
   |error of C_1z,2z| = 8.90809e-04, tail quadrature 8.90809e-04 Ry/bohr^2
C_1x,1x: cut 0.737514-0.000000j, direct 0.737514-0.000000j, bare 0.739549+0.000000j Ry/bohr^2
C_1z,1z: cut -1.331974-0.000000j, direct -1.331974+0.000000j, bare -0.851062-0.000000j Ry/bohr^2
C_1x,2x: cut -0.194756-0.095205j, direct -0.194756-0.095205j, bare -0.192380-0.098986j Ry/bohr^2
C_1z,2z: cut 0.174851-0.290811j, direct 0.174851-0.290811j, bare 0.171620-0.285669j Ry/bohr^2
C_1x,2z: cut 0.321103+0.300138j, direct 0.321103+0.300138j, bare 0.319289+0.298998j Ry/bohr^2
1 Ry/bohr^2 = 48.58681 eV/A^2; C_1z,1z = -64.71636 eV/A^2
|q| slopes of C_12 xx, yy, zz = 3.2251 0.0000 -3.2251 Ry/bohr
2 pi e2 Z1 Z2/S = 3.22453 Ry/bohr
bare jump of C_1x,2x = 0.32246, 4 pi e2 Z1 Z2/Omega = 0.32245 Ry/bohr^2 = 15.6670 eV/A^2
ALL CHECKS PASSED
```
